BACK-TO-BACK SCHOTTKY CONTACTS: HOW THE CURRENT RESPONDS TO A CHANGE

QUESTION

A model device has a Ni contact and a Ti contact on one piece of n-GaN. Each contact is a Schottky barrier of area S = 0.01 mm², and the temperature is T = 300 K. The barrier heights are assumed to be φ1 = 0.8 eV at Ni and φ2 = 0.6 eV at Ti, and the Richardson constant is assumed to be A* = 25 A/(cm² K²) at both. All currents below are therefore those of the model.

The current is read at three biases, with V the potential of Ni minus that of Ti:

  State H: V = +0.5 V
  State L: V = +20 mV
  State R: V = −0.5 V

In which direction, and by how much, does the current change if
  1. the bias is reversed,
  2. the bias is doubled,
  3. the area of the Ni contact is doubled,
  4. the Ti barrier is raised by 50 meV,
  5. the device is heated to 330 K,
  6. the Ni contact is replaced by a second Ti contact?

Each change starts from the original device.


THE RESULT TO REASON FROM

Premises: steady state, both barriers ideal (ideality factor 1, saturation current independent of voltage), no leakage path around them, and no ohmic voltage drop in the GaN.

Count the current I as positive when it flows from Ni through GaN to Ti. Let V1 be the voltage from Ni to GaN and V2 the voltage from GaN to Ti, so that V = V1 + V2. A barrier on n-type material is forward biased when its metal is positive. Positive V1 is thus forward bias at Ni, while positive V2 is reverse bias at Ti. With Vt = kT/q and saturation currents I1 (Ni) and I2 (Ti), the same current passes both contacts:

  I = I1 [exp(V1/Vt) − 1]
  I = I2 [1 − exp(−V2/Vt)]

Write v = V/Vt = qV/kT. The first law gives exp(V1/Vt) = 1 + I/I1, and the second gives exp(−V2/Vt) = 1 − I/I2. Since V2 = V − V1,

  1 − I/I2 = exp(−v) (1 + I/I1).

This is linear in I, and its solution is

  I = I1 I2 [1 − exp(−v)] / [I1 + I2 exp(−v)]
    = 2 I1 I2 sinh(qV/2kT) / [I1 exp(qV/2kT) + I2 exp(−qV/2kT)].

Three consequences follow.

• For large positive V, I tends to I2. For large negative V, it tends to −I1. Each limit is set by the reverse-biased contact.

• The current rises steadily with V, because dI/dv = I1 I2 (I1 + I2) exp(−v) / [I1 + I2 exp(−v)]² is positive. Hence V1 = Vt ln(1 + I/I1) also rises, and it stays below Vt ln(1 + I2/I1). This is the ceiling on the forward voltage of the Ni contact.

• If I1 = I2 = I0, then I = I0 tanh(qV/2kT).


WHICH CONTACT CONTROLS THE CURRENT?

For V ≠ 0, define the weight of a contact as the fractional change of I per fractional change of its saturation current, at fixed V and T:

  w1 = ∂ln|I|/∂ln I1 = I2 exp(−v) / [I1 + I2 exp(−v)]
  w2 = ∂ln|I|/∂ln I2 = I1 / [I1 + I2 exp(−v)]

The weights add up to 1. They are equal at V* = Vt ln(I2/I1). Above V* the Ti contact has the larger weight, and below V* the Ni contact has it.

For a finite change, multiply one saturation current by a factor r. Inserting this in the result gives the fractional change of the current:

  I1 → r I1:  δ = w1 (r − 1) / (r w2 + w1)
  I2 → r I2:  δ = w2 (r − 1) / (w2 + r w1)

The weights here are those before the change.


THE ORIGINAL DEVICE

Thermionic emission gives the saturation currents I1 = S A* T² exp(−φ1/kT) and I2 = S A* T² exp(−φ2/kT). Areas and Richardson constants are equal, so I2/I1 = exp[(φ1 − φ2)/kT] and V* = (φ1 − φ2)/q.

  Vt = 25.9 mV
  I1 = 8.18 × 10⁻¹² A (Ni)
  I2 = 1.87 × 10⁻⁸ A (Ti)
  I2/I1 = 2290
  V* = 0.200 V

  State H: I = 1.87 × 10⁻⁸ A, w1 = 9.12 × 10⁻⁶
  State L: I = 9.54 × 10⁻¹² A, w1 = 0.999
  State R: I = −8.18 × 10⁻¹² A, w1 = 1.00

State H lies above V*, so Ti controls it. States L and R lie below V*, so Ni controls them. In state L the Ni contact is forward biased and still controls the current: the rule "the reverse-biased contact sets the current" belongs to the saturated limits.

For state L a simpler form is useful. Multiplying numerator and denominator of the result by exp(v) gives

  I = I1 I2 [exp(v) − 1] / [I1 exp(v) + I2].

When I1 exp(v) is much smaller than I2, this becomes I ≈ I1 [exp(v) − 1]. In state L the ratio I1 exp(v)/I2 is 9.47 × 10⁻⁴.


CHANGE 1: THE BIAS IS REVERSED (H TO R)

Reasoning. In state H the reverse-biased contact is Ti, and the current is close to I2. After reversal it is Ni, and the current is close to −I1. Ni has the higher barrier, so the current changes sign and its magnitude falls. The expected factor is I1/I2 = exp[−(φ1 − φ2)/kT].

Calculation. The current goes from 1.87 × 10⁻⁸ A to −8.18 × 10⁻¹² A. The magnitude is multiplied by 4.37 × 10⁻⁴.


CHANGE 2: THE BIAS IS DOUBLED

Reasoning, state H. The current rises, but it cannot pass I2. The fractional rise is therefore less than

  I2/I − 1 = exp(−v) (I1 + I2) / {I1 [1 − exp(−v)]}.

The forward voltage at Ni is close to its ceiling, so the added voltage falls almost entirely across Ti.

Reasoning, state L. Here I ≈ I1 [exp(v) − 1]. Doubling v multiplies this by exp(v) + 1, which exceeds 2. The current should more than double.

Calculation. From +0.5 V to +1.0 V the current rises by a fraction 9.13 × 10⁻⁶. From +20 mV to +40 mV it is multiplied by 3.16; the estimate exp(v) + 1 gives 3.17.


CHANGE 3: THE NI AREA IS DOUBLED

Reasoning. The saturation current I1 doubles, so r = 2. The current magnitude rises in every state, because w1 is positive. In state H w1 is tiny and the rise is about w1/2. In states L and R w1 is close to 1, so the current nearly doubles.

What does the Ni contact do in state H, if the current stays put? It carries the same current with twice the saturation current, so its forward voltage falls by about Vt ln 2. The Ti contact takes up that voltage.

Calculation.
  State H: rise by a fraction 4.56 × 10⁻⁶
  State L: current multiplied by 1.998
  State R: current multiplied by 2.000

In state H the forward voltage at Ni falls by 17.9 mV, against Vt ln 2 = 17.9 mV.


CHANGE 4: THE TI BARRIER IS RAISED

Reasoning. Raising φ2 by Δ = 50 meV multiplies I2 by r = exp(−Δ/kT), which is below 1. The current magnitude falls in every state. In state H w2 is close to 1, so the current should fall by nearly the full factor r. In states L and R the Ti contact has little weight, so the current should hardly respond.

The crossing point V* drops to 0.150 V. State H remains above it and state L below it, so the same contacts stay in control.

Calculation. The factor is r = 0.145.
  State H: current multiplied by 0.145
  State L: fractional change −0.00556
  State R: fractional change −1.03 × 10⁻¹¹


CHANGE 5: THE DEVICE IS HEATED

Reasoning. Take φ1, φ2 and A* as unchanged by the heating from T to T′. Each saturation current then grows by

  g = (T′/T)² exp[(φ/k)(1/T − 1/T′)],

with its own φ. The higher barrier has the larger growth factor, so g1 exceeds g2.

The crossing point V* = (φ1 − φ2)/q does not move. State H should therefore grow by about g2, and state R by about g1. In state L the Ni contact controls the current, but v = qV/kT becomes smaller. The expected factor is g1 [exp(v′) − 1]/[exp(v) − 1], somewhat below g1.

Calculation. The growth factors are g1 = 20.2 and g2 = 9.98.
  State H: current multiplied by 9.98
  State L: current multiplied by 17.6
  State R: current multiplied by 20.2

The blocked direction gains more than the other one. The ratio of the magnitudes in states H and R falls from 2290 to 1130.


CHANGE 6: THE NI CONTACT IS REPLACED BY A SECOND TI CONTACT

Reasoning. The new contact has the same area and barrier as the existing Ti contact. Thus I1 rises to I2, a factor m = I2/I1, and the device becomes symmetric. The current magnitude rises in every state.

For state L the original weight w1 ≈ 1 suggests a rise by the full factor m. This is too large: the change moves V* to zero, so state L ends up above V*, and the second contact now limits the current as well. Dividing I2 tanh(v/2) by the original current gives the factor

  (m + exp(v)) / (1 + exp(v)).

For large positive v this tends to 1, for v near zero to (m + 1)/2, and for large negative v to m. So state H should hardly change, state R should gain the full factor m, and state L should gain less than half of m + 1.

Calculation. Here m = 2290.
  State H: rise by a fraction 9.12 × 10⁻⁶
  State L: current multiplied by 724
  State R: current multiplied by 2290

The ceiling on the forward voltage of contact 1 falls from 200 mV to Vt ln 2 = 17.9 mV. In the symmetric device any further voltage must fall across the reverse-biased contact.